# Valence splitting and layer polarisation at K in bilayer 2H MoS2: a numerical check

```python
# Result under test: at valley K of a 2H MoS2 bilayer the valence states form
# two doublets split by S = sqrt(D^2 + 4 t^2); the layer operator projected
# on a doublet has eigenvalues +P and -P, with P = D/S.
# D: monolayer spin splitting (eV); t: interlayer valence hopping (eV).
# Layer operator: +1 on layer 1, -1 on layer 2. Spin label s = +1 or -1.
# Symmetry sums use Mo d tensors, S p vectors and Bloch phases at K.
import numpy as np
from scipy import constants as const

D, t = 0.147, 0.043
a_lat, d_layer, h_sulfur = 3.16, 6.15, 1.56   # rough geometry, angstrom
K = np.array([4*np.pi/(3*a_lat), 0.0])
delta = a_lat*np.array([[0.5, 0.5/np.sqrt(3)],
                        [-0.5, 0.5/np.sqrt(3)],
                        [0.0, -1/np.sqrt(3)]])
p = {1: np.array([1, 1j, 0])/np.sqrt(2),
     -1: np.array([1, -1j, 0])/np.sqrt(2),
     0: np.array([0, 0, 1], complex)}
d_orb = {2: np.outer(p[1], p[1]), -2: np.outer(p[-1], p[-1]),
         0: np.diag([-1, -1, 2]).astype(complex)/np.sqrt(6)}


def p_partner(m, bonds, kvec):
    """The sulfur p orbital reached from Mo d(m), with generic hoppings."""
    amp = {}
    for mp, vec in p.items():
        total = 0
        for b in bonds:
            n = np.array([b[0], b[1], h_sulfur])
            n = n/np.linalg.norm(n)
            q = d_orb[m].conj()
            hop = 1.0*(n @ q @ vec) - 0.7*(n @ q @ n)*(n @ vec)
            total += np.exp(1j*(kvec @ b))*hop
        amp[mp] = abs(total)
    allowed = [mp for mp in amp if amp[mp] > 1e-3]
    assert len(allowed) == 1
    assert all(amp[mp] < 1e-12 for mp in amp if mp not in allowed)
    return allowed[0]


def valence_m(bonds, kvec):
    """Valence d state: the d(+2) or d(-2) that mixes with in-plane p."""
    found = [m for m in (2, -2) if p_partner(m, bonds, kvec) != 0]
    assert len(found) == 1
    return found[0]


m1, m2 = valence_m(delta, K), valence_m(-delta, K)
assert m1 == -m2
assert valence_m(delta, -K) == -m1 and valence_m(-delta, -K) == -m2

# Orbital angular momentum from the generator of rotations about z
gen = np.array([[0, -1, 0], [1, 0, 0], [0, 0, 0]])


def orbital_lz(m):
    q = d_orb[m]
    return np.trace(q.conj().T @ (1j*(gen @ q + q @ gen.T))).real


lz1, lz2 = orbital_lz(m1), orbital_lz(m2)
assert abs(lz1 + lz2) < 1e-12 and abs(abs(lz1) - 2) < 1e-12

# Interlayer sums between facing sulfur atoms
gap_s = d_layer - 2*h_sulfur
v_sigma, v_pi = 1.0, -0.3


def interlayer(mp1, mp2, flip=0):
    """flip = +1 or -1 adds the angular factor of a spin-flip hop."""
    total = 0
    for b in -delta:
        n = np.array([b[0], b[1], gap_s])
        n = n/np.linalg.norm(n)
        left, right = p[mp1].conj(), p[mp2]
        hop = v_pi*(left @ right)
        hop += (v_sigma - v_pi)*(left @ n)*(n @ right)
        angle = np.arctan2(b[1], b[0])
        total += np.exp(1j*(K @ b) + 1j*flip*angle)*hop
    return total


pv1, pv2 = p_partner(m1, delta, K), p_partner(m2, -delta, K)
pc1, pc2 = p_partner(0, delta, K), p_partner(0, -delta, K)
t_vv = interlayer(pv1, pv2)
sin2 = (a_lat**2/3)/(a_lat**2/3 + gap_s**2)
assert abs(abs(t_vv) - 1.5*sin2*(v_sigma - v_pi)) < 1e-12
forbidden = [interlayer(pc1, pc2), interlayer(pv1, pc2),
             interlayer(pc1, pv2), interlayer(pv1, pv2, 1),
             interlayer(pv1, pv2, -1)]
assert max(abs(x) for x in forbidden) < 1e-12

layer_op = np.diag([1.0, 1.0, -1.0, -1.0])


def bilayer(split, hop, l1=lz1, l2=lz2, bias=0.0):
    """Basis: layer 1 up, down; layer 2 up, down."""
    xi = split/abs(lz1)
    spin = np.array([0.5, -0.5])
    h = np.diag(np.concatenate([xi*l1*spin, xi*l2*spin])).astype(complex)
    h += 0.5*bias*layer_op
    c = hop*t_vv/abs(t_vv)
    for i in (0, 1):
        h[i, i+2] = c
        h[i+2, i] = np.conj(c)
    return h


def solve_doublets(split, hop):
    e, v = np.linalg.eigh(bilayer(split, hop))
    assert abs(e[1]-e[0]) < 1e-12 and abs(e[3]-e[2]) < 1e-12
    pols = []
    for cols in (v[:, :2], v[:, 2:]):
        w = np.linalg.eigvalsh(cols.conj().T @ layer_op @ cols)
        assert abs(w.sum()) < 1e-10
        pols.append(w[1])
    assert abs(pols[0]-pols[1]) < 1e-10
    return e[2]-e[1], pols[1], e


for split, hop in [(D, t), (0.4, 0.06), (0.05, 0.1), (D, 1e-6), (1e-6, t)]:
    s_num, p_num, _ = solve_doublets(split, hop)
    s_formula = np.sqrt(split**2 + 4*hop**2)
    assert abs(s_num - s_formula) < 1e-11
    assert abs(p_num - split/s_formula) < 1e-9
S, P, levels = solve_doublets(D, t)

# Polarisation again, from the response of the levels to a layer bias
step = 1e-5
e_bias = np.linalg.eigvalsh(bilayer(D, t, bias=step))
assert abs((e_bias[3]-e_bias[2])/step - D/np.sqrt(D**2+4*t**2)) < 1e-6

# Control: equal spin-orbit signs with t kept fixed and nonzero give zero
# polarisation. This is a toy case, not real equal-sign (3R) stacking, where
# the valence hopping vanishes at K and the states are fully layer polarised.
e_same, v_same = np.linalg.eigh(bilayer(D, t, l2=lz1))
expected = np.sort([D/2+t, D/2-t, -D/2+t, -D/2-t])
assert np.allclose(e_same, expected, atol=1e-12)
pol_same = np.einsum('ij,ik,kj->j', v_same.conj(), layer_op, v_same).real
assert np.max(np.abs(pol_same)) < 1e-10

# Sizes of effects outside the ideal model
S_more, P_more, _ = solve_doublets(D, 1.1*t)
field = 0.1                                  # internal field, MV/cm
bias = field*1e8*d_layer*1e-10               # eV for one electron charge
e_field = np.linalg.eigvalsh(bilayer(D, t, bias=bias))
field_split = e_field[3]-e_field[2]
assert abs(field_split - P*bias) < 0.02*P*bias
temperature = 300.0
kT = const.k*temperature/const.e
gap, velocity = 1.7, 3.5                     # rough: eV and eV angstrom
q_th = np.sqrt(kT*gap)/velocity


def away_from_k(q, s):
    """Basis: conduction 1, valence 1, conduction 2, valence 2."""
    c = velocity*q
    h = np.array([[gap, c, 0, 0], [c, s*D/2, 0, t],
                  [0, 0, gap, c], [0, t, c, -s*D/2]])
    e, v = np.linalg.eigh(h)
    pol = np.sum(np.array([1, 1, -1, -1])*v[:, 1]**2)
    return e[1]-e[0], pol


assert abs(away_from_k(0.0, 1)[0] - S) < 1e-12
S_q, P_q = away_from_k(q_th, 1)
S_q2, P_q2 = away_from_k(q_th, -1)
assert abs(S_q-S_q2) < 1e-12 and abs(P_q+P_q2) < 1e-10
gamma_offset = 0.3                          # rough, eV
hartree = const.physical_constants['Hartree energy in eV'][0]

print(f"Monolayer splitting D: {D:.3f} eV")
print(f"Interlayer hopping t: {t:.3f} eV")
print(f"Valence m at K, layer 1: {m1:+d}; layer 2: {m2:+d}")
print(f"Rough lattice constant: {a_lat:.2f} angstrom")
print(f"Rough layer spacing: {d_layer:.2f} angstrom")
print(f"Rough Mo-S height: {h_sulfur:.2f} angstrom")
print(f"Facing sulfur plane gap: {gap_s:.2f} angstrom")
print(f"sin^2(theta) of S-S bond: {sin2:.3f}")
print(f"Valence sum / (Vsigma-Vpi): {abs(t_vv)/(v_sigma-v_pi):.3f}")
print(f"Largest forbidden sum: {max(map(abs, forbidden)):.1e} eV")
print(f"D squared: {D**2:.6f} eV^2")
print(f"4 t squared: {4*t**2:.6f} eV^2")
print(f"Sum of squares: {D**2+4*t**2:.6f} eV^2")
print(f"Upper doublet energy: {levels[3]:+.5f} eV")
print(f"Lower doublet energy: {levels[0]:+.5f} eV")
print(f"Bilayer splitting S: {S:.4f} eV")
print(f"Bilayer splitting S: {S/hartree:.6f} hartree")
print(f"Excess S-D: {S-D:.4f} eV")
print(f"Layer polarisation P: {P:.4f}")
print(f"Larger layer weight: {(1+P)/2:.4f}")
print(f"Smaller layer weight: {(1-P)/2:.4f}")
print("Equal-sign control levels (eV):",
      " ".join(f"{x:+.4f}" for x in e_same))
print(f"Control, largest |polarisation|: {max(abs(pol_same)):.1e}")
print(f"S with t raised 10%: {S_more:.4f} eV")
print(f"P with t raised 10%: {P_more:.4f}")
print(f"Internal field: {field:.2f} MV/cm")
print(f"Layer bias from field: {bias:.5f} eV")
print(f"Doublet splitting from field: {field_split:.5f} eV")
print(f"P times layer bias: {P*bias:.5f} eV")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {kT:.5f} eV")
print(f"Rough gap: {gap:.1f} eV")
print(f"Rough velocity parameter: {velocity:.1f} eV angstrom")
print(f"Thermal wave vector: {q_th:.4f} 1/angstrom")
print(f"S at thermal wave vector: {S_q:.4f} eV")
print(f"P at thermal wave vector: {P_q:.4f}")
print(f"Hole Boltzmann factor, lower doublet: {np.exp(-S/kT):.2e}")
print(f"Rough Gamma height above K: {gamma_offset:.1f} eV")
print(f"Hole Boltzmann factor, K to Gamma: {np.exp(-gamma_offset/kT):.1e}")
print("success")
```

Running it gives:

```
Monolayer splitting D: 0.147 eV
Interlayer hopping t: 0.043 eV
Valence m at K, layer 1: +2; layer 2: -2
Rough lattice constant: 3.16 angstrom
Rough layer spacing: 6.15 angstrom
Rough Mo-S height: 1.56 angstrom
Facing sulfur plane gap: 3.03 angstrom
sin^2(theta) of S-S bond: 0.266
Valence sum / (Vsigma-Vpi): 0.399
Largest forbidden sum: 1.4e-16 eV
D squared: 0.021609 eV^2
4 t squared: 0.007396 eV^2
Sum of squares: 0.029005 eV^2
Upper doublet energy: +0.08515 eV
Lower doublet energy: -0.08515 eV
Bilayer splitting S: 0.1703 eV
Bilayer splitting S: 0.006259 hartree
Excess S-D: 0.0233 eV
Layer polarisation P: 0.8631
Larger layer weight: 0.9316
Smaller layer weight: 0.0684
Equal-sign control levels (eV): -0.1165 -0.0305 +0.0305 +0.1165
Control, largest |polarisation|: 0.0e+00
S with t raised 10%: 0.1748 eV
P with t raised 10%: 0.8409
Internal field: 0.10 MV/cm
Layer bias from field: 0.00615 eV
Doublet splitting from field: 0.00531 eV
P times layer bias: 0.00531 eV
Temperature: 300 K
Thermal energy kT: 0.02585 eV
Rough gap: 1.7 eV
Rough velocity parameter: 3.5 eV angstrom
Thermal wave vector: 0.0599 1/angstrom
S at thermal wave vector: 0.1678 eV
P at thermal wave vector: 0.8631
Hole Boltzmann factor, lower doublet: 1.38e-03
Rough Gamma height above K: 0.3 eV
Hole Boltzmann factor, K to Gamma: 9.1e-06
success
```
